# When time reversal doubles the polarization quantum of an insulating chain: a program that tests the result

```python
"""
Result under test: in a one-dimensional insulator of independent electrons with
time reversal Theta (Theta^2 = -1), Wannier centres coincide in pairs, the pair
centre follows from a Pfaffian formula on half the Brillouin zone, and closed
gapped cycles that keep Theta move an even number of electrons.  Cycles that
break Theta, and sliding ions of odd charge, can give odd changes.

Symbols: k is wavevector times lattice constant; positions are in lattice
constants; energies in eV; theta is the angle of the Rice-Mele cycle.
A model is (tau, g): orbital positions tau and blocks g[R], with
H(k) = sum_R g[R] exp(ikR) + Hermitian conjugate, then site phases applied.
Orbital order: A up, A down, B up, B down.  The lower half of bands is filled.
"""
import numpy as np
from scipy.constants import e, hbar, k as k_boltzmann
from scipy.integrate import quad

T0, DIMER, STAGGER = 2.0, 1.3, 2.6            # mean hop, its modulation, site energy
SO_INTRA, SO_INTER, SO_SECOND = 0.3, 0.2, 0.1  # spin-orbit hops
T_PERP, SO_PERP = 0.1, 0.05                  # hops between neighbouring chains
CELL = 0.50e-9                               # lattice constant, m
AREA = 0.52e-9 * 0.50e-9                     # cross-section per chain, m^2
FIELD = 3.0e8                                # V/m
TEMPERATURE = 358.15                         # K
SWITCH_TIME = 1.0e-9                         # s
THETA0 = np.pi / 3

I2 = np.eye(2)
Z2 = np.zeros((2, 2))
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
J = np.kron(I2, (1j * SY).real)              # Theta = J times complex conjugation


def dag(m):
    return np.conj(np.swapaxes(m, -1, -2))


def chain(th_up, th_dn=None, kperp=None, soc=1.0):
    """Rice-Mele chain; unequal spin angles break time reversal."""
    th_dn = th_up if th_dn is None else th_dn
    angles = np.array([th_up, th_dn])
    site = STAGGER * np.diag(np.sin(angles)).astype(complex)
    if kperp is not None:
        site = site + 2 * T_PERP * np.cos(kperp) * I2 + 2 * SO_PERP * np.sin(kperp) * SZ
    mod = DIMER * np.diag(np.cos(angles))
    polar = soc * np.sin(th_dn)
    intra = T0 * I2 + mod + 1j * polar * SO_INTRA * SY
    inter = T0 * I2 - mod + 1j * polar * SO_INTER * SZ
    second = 1j * soc * SO_SECOND * SX
    g0 = np.block([[site / 2, intra], [Z2, -site / 2]])
    g1 = np.block([[-second, Z2], [dag(inter), second]])
    return np.array([0, 0, 0.5, 0.5]), {0: g0, 1: g1}


def sliding(shift, energy_a):
    """B sublattice displaced by shift; hops depend on the A-B distance."""
    tau_b = 0.5 + shift
    g = {}
    for cell in range(-4, 4):
        d = cell + tau_b
        hop = np.exp(-(d / 0.5) ** 2) * (T0 * I2 + 1j * SO_INTRA * d / 0.5 * SY)
        g[cell] = np.block([[Z2, hop], [Z2, Z2]])
    g[0] = g[0] + 0.5 * energy_a * np.kron(SZ, I2)
    return np.array([0, 0, tau_b, tau_b]), g


def bloch(model, k):
    tau, g = model
    k = np.asarray(k)[:, None, None]
    h = sum(b * np.exp(1j * k * r) + dag(b) * np.exp(-1j * k * r) for r, b in g.items())
    return np.exp(-1j * k * tau[None, :, None]) * h * np.exp(1j * k * tau[None, None, :])


def occupied(model, k):
    vec = np.linalg.eigh(bloch(model, k))[1]
    return vec[:, :, : vec.shape[1] // 2]


def full_loop(model, n=200):
    """Wilson loop over the whole zone, with no use of time reversal."""
    u = occupied(model, 2 * np.pi * np.arange(n) / n)
    loop = np.eye(u.shape[2])
    for j in range(n - 1):
        loop = dag(u[j + 1]) @ u[j] @ loop
    end = np.exp(-2j * np.pi * model[0])[:, None] * u[0]
    return dag(end) @ u[-1] @ loop


def centres_and_split(model, n=200):
    ev = np.linalg.eigvals(full_loop(model, n))
    return np.angle(ev) / (2 * np.pi), abs(np.angle(ev[0] / ev[1])) / (2 * np.pi)


def pair_centre(model, n=200):
    """Pfaffian formula for one occupied pair, from half the zone."""
    u = occupied(model, np.pi * np.arange(n // 2 + 1) / (n // 2))
    d = np.eye(2)
    for j in range(n // 2):
        d = dag(u[j + 1]) @ u[j] @ d
    end = u[-1] @ d
    a = dag(u[0]) @ J @ u[0].conj()
    b = end.T @ J.T @ np.diag(np.exp(2j * np.pi * model[0])) @ end
    return np.angle(-a[0, 1] * b[0, 1]) / (2 * np.pi)


def mod_distance(x, y):
    return abs((x - y + 0.5) % 1.0 - 0.5)


def interband(path, s, k, h=1e-4):
    """Conduction-valence elements of dH/dk and dH/ds, and energy differences."""
    energy, vec = np.linalg.eigh(bloch(path(s), k))
    n = energy.shape[1] // 2
    dk = (bloch(path(s), k + h) - bloch(path(s), k - h)) / (2 * h)
    ds = (bloch(path(s + h), k) - bloch(path(s - h), k)) / (2 * h)
    left, right = dag(vec[:, :, n:]), vec[:, :, :n]
    return left @ dk @ right, left @ ds @ right, energy[:, n:, None] - energy[:, None, :n]


KMESH = 2 * np.pi * np.arange(96) / 96


def transported(path, start, stop, nodes=60):
    """Summed displacement of electrons per cell from the adiabatic current."""
    x, w = np.polynomial.legendre.leggauss(nodes)
    total = 0.0
    for xi, wi in zip(x, w):
        s = start + (stop - start) * (xi + 1) / 2
        mk, ms, gap = interband(path, s, KMESH)
        rate = -2 * np.imag(ms.conj() * mk) / gap**2
        total += wi * (stop - start) / 2 * rate.sum(axis=(1, 2)).mean()
    return total


def winding(path, start, stop, steps=72):
    phase = [np.angle(np.linalg.det(full_loop(path(s), 100)))
             for s in np.linspace(start, stop, steps + 1)]
    phase = np.unwrap(phase)
    return (phase[-1] - phase[0]) / (2 * np.pi)


def minimum_gap(path, start, stop):
    gaps = []
    for s in np.linspace(start, stop, 73):
        en = np.linalg.eigvalsh(bloch(path(s), KMESH))
        n = en.shape[1] // 2
        gaps.append(en[:, n].min() - en[:, n - 1].max())
    return min(gaps)


def open_chain(model, cells):
    tau, g = model
    h = sum(np.kron(np.eye(cells, k=r), b) for r, b in g.items())
    position = (np.arange(cells)[:, None] + tau[None, :]).ravel()
    return h + dag(h), position


# Symmetry of the model, and absence of a conserved global spin component
up_state, down_state = chain(THETA0), chain(-THETA0)
assert np.allclose(J @ bloch(up_state, KMESH).conj() @ J.T, bloch(up_state, -KMESH))
hk = bloch(up_state, KMESH)
comm = [hk @ np.kron(I2, s) - np.kron(I2, s) @ hk for s in (SX, SY, SZ)]
gram = np.array([[np.vdot(p, q).real for q in comm] for p in comm]) / len(KMESH)
assert np.linalg.eigvalsh(gram)[0] > 1e-3

# Product of antisymmetric matrices: double eigenvalues and Pfaffian product
rng = np.random.default_rng(4)
mats = []
for _ in range(2):
    r = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
    mats.append(r - r.T)
pf = [m[0, 1] * m[2, 3] - m[0, 2] * m[1, 3] + m[0, 3] * m[1, 2] for m in mats]
ev = list(np.linalg.eigvals(mats[0] @ mats[1]))
first = ev.pop(0)
partner = ev.pop(int(np.argmin([abs(z - first) for z in ev])))
assert abs(first - partner) < 1e-5 and abs(ev[0] - ev[1]) < 1e-5
assert abs(first * ev[0] - pf[0] * pf[1]) < 1e-4 * abs(pf[0] * pf[1])

# Wannier centres by three roads
for angle in (0.3, THETA0, 2.0, 4.0):
    c, split = centres_and_split(chain(angle))
    assert split < 1e-6
    assert mod_distance(c[0], pair_centre(chain(angle))) < 1e-6
c_up, split_up = centres_and_split(up_state, 400)
x_up, x_down = pair_centre(up_state, 400) % 1, pair_centre(down_state, 400) % 1
mesh_shift = mod_distance(pair_centre(up_state, 200), pair_centre(up_state, 400))
h_open, pos = open_chain(up_state, 40)
occ = np.linalg.eigh(h_open)[1][:, :80]
pxp = np.linalg.eigvalsh(dag(occ) @ (pos[:, None] * occ))
assert abs(pxp[40] - pxp[41]) < 1e-8
assert mod_distance(pxp[40], x_up) < 1e-4        # finite k mesh of the loop
assert mod_distance(x_up + x_down, 0.5) < 1e-6   # states related by inversion
bands = np.linalg.eigvalsh(bloch(up_state, np.array([0.0, np.pi / 2, np.pi])))
band_split = bands[:, 1] - bands[:, 0]
assert band_split[0] < 1e-9 and band_split[2] < 1e-9 and band_split[1] > 1e-3

# Two dimerized chains that the determinant cannot tell apart
det_phase = [np.angle(np.linalg.det(full_loop(chain(t)))) / (2 * np.pi) for t in (0, np.pi)]
x_dimer = [pair_centre(chain(t)) % 1 for t in (0, np.pi)]
half_cycle = transported(chain, 0, np.pi)
assert mod_distance(*det_phase) < 1e-6
assert abs(mod_distance(*x_dimer) - 0.5) < 1e-6 and abs(half_cycle - 1) < 1e-4

# Closed cycles
full = transported(chain, 0, 2 * np.pi)
assert abs(full - 2) < 1e-4 and abs(winding(chain, 0, 2 * np.pi) - 2) < 1e-6


def spinless(s):
    tau, g = chain(s, soc=0.0)
    return tau[::2], {r: b[::2, ::2] for r, b in g.items()}


def one_spin(s):
    return chain(THETA0 + s, THETA0)


single = transported(spinless, 0, 2 * np.pi)
hs = bloch(spinless(THETA0), KMESH)
assert np.allclose(hs.conj(), bloch(spinless(THETA0), -KMESH))
broken = transported(one_spin, 0, 2 * np.pi)
assert np.allclose(bloch(one_spin(2 * np.pi), KMESH), hk)
assert abs(single - 1) < 1e-4 and abs(broken - 1) < 1e-4
assert abs(winding(one_spin, 0, 2 * np.pi) - 1) < 1e-6
broken_split = max(centres_and_split(one_spin(s), 100)[1] for s in np.linspace(0, 2 * np.pi, 37))
gap_cycle = minimum_gap(chain, 0, 2 * np.pi)
gap_broken = minimum_gap(one_spin, 0, 2 * np.pi)
assert gap_cycle > 1 and gap_broken > 1 and broken_split > 0.1

# Two routes between the inversion-related polar states
route_a = transported(chain, THETA0, -THETA0)
route_b = transported(chain, THETA0, 2 * np.pi - THETA0)
for stop, moved in ((-THETA0, route_a), (2 * np.pi - THETA0, route_b)):
    track = np.unwrap([2 * np.pi * pair_centre(chain(s)) for s in np.linspace(THETA0, stop, 61)])
    assert abs(2 * (track[-1] - track[0]) / (2 * np.pi) - moved) < 5e-4
assert abs(route_b - route_a - 2) < 1e-4
quantum = e / AREA * 100                         # uC/cm^2

# Sliding sublattice
slide = {}
for name, energy_a in (("A", -STAGGER), ("B", STAGGER)):
    def slide_path(s, en=energy_a):
        return sliding(s, en)
    assert minimum_gap(slide_path, 0, 1) > 1
    slide[name] = winding(slide_path, 0, 1)
assert abs(slide["A"]) < 1e-6 and abs(slide["B"] - 2) < 1e-6

# Coupled chains
perp = 2 * np.pi * np.arange(8) / 8
coupled = []
for q in perp:
    def perp_path(s, q=q):
        return chain(s, kperp=q)
    assert minimum_gap(perp_path, 0, 2 * np.pi) > 1
    assert abs(transported(perp_path, 0, 2 * np.pi) - 2) < 1e-4
    coupled.append(transported(perp_path, THETA0, -THETA0))
perp_split = centres_and_split(chain(THETA0, kperp=np.pi / 2))[1]
assert perp_split > 1e-5
perp_shift = -(np.mean(coupled) - route_a) * quantum

# Electronic polarization induced by the field
mk, _, gap = interband(chain, THETA0, KMESH)
response = -2 * (abs(mk) ** 2 / gap**3).sum(axis=(1, 2)).mean()


def total_position(cells, force):
    h, x = open_chain(up_state, cells)
    v = np.linalg.eigh(h + np.diag(force * x))[1][:, : 2 * cells]
    return (abs(v) ** 2 * x[:, None]).sum()


f = 1e-3
diff = [total_position(n, f) - total_position(n, -f) for n in (30, 40)]
finite_response = (diff[1] - diff[0]) / (10 * 2 * f)
assert abs(finite_response / response - 1) < 1e-3
drop = FIELD * CELL                              # eV per cell
induced = -response * drop * quantum

# Tunnelling exponent from the decaying states in the gap, spin-orbit hops off
t1, t2 = T0 + DIMER * np.cos(THETA0), T0 - DIMER * np.cos(THETA0)
site2 = (STAGGER * np.sin(THETA0)) ** 2
edge = np.sqrt(site2 + (t1 - t2) ** 2)


def decay(energy):
    arg = (site2 + t1**2 + t2**2 - energy**2) / (2 * t1 * t2)
    return np.arccosh(max(arg, 1.0))


test_h = bloch(chain(THETA0, soc=0.0), np.array([np.pi + 1j * decay(0.7)]))[0]
assert np.linalg.svd(test_h - 0.7 * np.eye(4), compute_uv=False)[-1] < 1e-8
tunnel = 2 / drop * quad(decay, -edge, edge)[0]
gap_up = minimum_gap(lambda s: up_state, 0, 1)
thermal = gap_up * e / (2 * k_boltzmann * TEMPERATURE)
adiabatic = hbar / (gap_cycle * e * SWITCH_TIME)

print(f"Mean hop, hop modulation, site energy: {T0}, {DIMER}, {STAGGER} eV")
print(f"Spin-orbit hops intra, inter, second: {SO_INTRA}, {SO_INTER}, {SO_SECOND} eV")
print(f"Lattice constant: {CELL*1e9:.2f} nm; area per chain: {AREA*1e18:.3f} nm^2")
print(f"Polar states: theta = +/-{np.degrees(THETA0):.0f} degrees")
print(f"Gap of polar state: {gap_up:.3f} eV")
print(f"Smallest gap, time-reversal-invariant cycle: {gap_cycle:.3f} eV")
print(f"Smallest gap, one-spin cycle: {gap_broken:.3f} eV")
print(f"Occupied band splitting at k a = pi/2: {band_split[1]*1000:.2f} meV")
print(f"Occupied band splitting at k a = 0 and pi: below {1e-6:.0e} meV")
print(f"Pair centre, theta=+60 deg, Pfaffian: {x_up:.5f} a")
print(f"Pair centre, theta=+60 deg, open-chain PxP: {pxp[40] % 1:.5f} a")
print(f"Pair centre, theta=-60 deg, Pfaffian: {x_down:.5f} a")
print(f"Shift of centre, k mesh 200 to 400: {mesh_shift:.1e} a")
print(f"Pair centres at theta=0 and 180 deg: {x_dimer[0]:.4f}, {x_dimer[1]:.4f} a")
print(f"Electrons moved, theta=0 to 180 deg: {half_cycle:.5f}")
print(f"Electrons pumped, invariant cycle: {full:.5f}")
print(f"Electrons pumped, spinless cycle: {single:.5f}")
print(f"Electrons pumped, one-spin cycle: {broken:.5f}")
print(f"Largest pair splitting, one-spin cycle: {broken_split:.3f} a")
print(f"Summed electron shift, route through 0 deg: {route_a:.5f} a")
print(f"Summed electron shift, route through 180 deg: {route_b:.5f} a")
print(f"Ordinary quantum e/S: {quantum:.2f} uC/cm2")
print(f"Doubled quantum 2e/S: {2*quantum:.2f} uC/cm2")
print(f"Polarization change, route through 0 deg: {-route_a*quantum:+.2f} uC/cm2")
print(f"Polarization change, route through 180 deg: {-route_b*quantum:+.2f} uC/cm2")
for name in ("A", "B"):
    print(f"B slides one cell, electrons on {name}: {abs(slide[name]):.3f} electrons move")
    for charge in (1, 2):
        total = charge - slide[name] + 0.0
        print(f"  total change with B ion charge +{charge}e: {round(total, 6) + 0.0:+.3f} e")
print(f"Interchain hops, plain and spin-orbit: {T_PERP}, {SO_PERP} eV")
print(f"Pair splitting at transverse phase pi/2: {perp_split:.5f} a")
print(f"Interchain shift of switched polarization: {perp_shift:+.3f} uC/cm2")
print(f"Field: {FIELD/1e8:.1f} MV/cm; energy drop per cell: {drop:.3f} eV")
print(f"Field-induced electronic polarization: {induced:.3f} uC/cm2")
print(f"Tunnelling exponent (probability exp(-x)): x = {tunnel:.1f}")
print(f"Thermal exponent Eg/2kT at {TEMPERATURE:.0f} K: {thermal:.1f}")
print(f"hbar/(gap x switching time), {SWITCH_TIME*1e9:.0f} ns: {adiabatic:.1e}")
print("OK")
```

Printed output:

```
Mean hop, hop modulation, site energy: 2.0, 1.3, 2.6 eV
Spin-orbit hops intra, inter, second: 0.3, 0.2, 0.1 eV
Lattice constant: 0.50 nm; area per chain: 0.260 nm^2
Polar states: theta = +/-60 degrees
Gap of polar state: 5.181 eV
Smallest gap, time-reversal-invariant cycle: 5.160 eV
Smallest gap, one-spin cycle: 4.684 eV
Occupied band splitting at k a = pi/2: 417.20 meV
Occupied band splitting at k a = 0 and pi: below 1e-06 meV
Pair centre, theta=+60 deg, Pfaffian: 0.43483 a
Pair centre, theta=+60 deg, open-chain PxP: 0.43483 a
Pair centre, theta=-60 deg, Pfaffian: 0.06517 a
Shift of centre, k mesh 200 to 400: 1.2e-06 a
Pair centres at theta=0 and 180 deg: 0.2500, 0.7500 a
Electrons moved, theta=0 to 180 deg: 1.00000
Electrons pumped, invariant cycle: 2.00000
Electrons pumped, spinless cycle: 1.00000
Electrons pumped, one-spin cycle: 1.00000
Largest pair splitting, one-spin cycle: 0.500 a
Summed electron shift, route through 0 deg: -0.73932 a
Summed electron shift, route through 180 deg: 1.26068 a
Ordinary quantum e/S: 61.62 uC/cm2
Doubled quantum 2e/S: 123.24 uC/cm2
Polarization change, route through 0 deg: +45.56 uC/cm2
Polarization change, route through 180 deg: -77.69 uC/cm2
B slides one cell, electrons on A: 0.000 electrons move
  total change with B ion charge +1e: +1.000 e
  total change with B ion charge +2e: +2.000 e
B slides one cell, electrons on B: 2.000 electrons move
  total change with B ion charge +1e: -1.000 e
  total change with B ion charge +2e: +0.000 e
Interchain hops, plain and spin-orbit: 0.1, 0.05 eV
Pair splitting at transverse phase pi/2: 0.00666 a
Interchain shift of switched polarization: -0.073 uC/cm2
Field: 3.0 MV/cm; energy drop per cell: 0.150 eV
Field-induced electronic polarization: 0.296 uC/cm2
Tunnelling exponent (probability exp(-x)): x = 71.1
Thermal exponent Eg/2kT at 358 K: 83.9
hbar/(gap x switching time), 1 ns: 1.3e-07
OK
```
